# Bulk magnetic damping from films of two thicknesses: test program

```python
"""
Result under test: if Gilbert damping obeys alpha(t) = alpha0 + C/t, the data
alpha(2 nm) = 0.010 and alpha(6 nm) = 0.006 give alpha0 = 0.004, C = 0.012 nm.
Symbols: t film thickness, alpha0 bulk damping, C interface coefficient,
Ms magnetization, g_eff effective spin-mixing conductance per area,
gamma = g muB/hbar, A exchange stiffness, D = 2A/Ms, f frequency.
Also tested: the conversion of C to g_eff, the sharing of interface damping
across a stiff film, the linewidth relation, error propagation, and the size
of effects that the 1/t law leaves out.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

nm = 1e-9
mu_B = sc.physical_constants["Bohr magneton"][0]
mu0 = sc.mu_0

# Inputs: the two data points and rough CoFeB-like parameters
t1, t2, a1, a2 = 2.0, 6.0, 0.010, 0.006      # nm, nm, -, -
Ms, g_factor, A_ex, resistivity = 1.0e6, 2.1, 15e-12, 1.5e-6
freq = 10e9
Z0, strip_w, strip_l = 50.0, 100e-6, 5e-3
gamma = g_factor * mu_B / sc.hbar
omega = 2 * np.pi * freq


def solve_two(ta, aa, tb, ab, power=1):
    """Solve a = bulk + coefficient/t**power through two points."""
    M = np.array([[1.0, ta**-power], [1.0, tb**-power]])
    return np.linalg.solve(M, np.array([aa, ab]))


# Extraction: closed form against linear solve and against the data
bulk = (t2 * a2 - t1 * a1) / (t2 - t1)
C = t1 * t2 * (a1 - a2) / (t2 - t1)          # nm
assert np.allclose(solve_two(t1, a1, t2, a2), [bulk, C], rtol=1e-10)
assert abs(bulk + C / t1 - a1) < 1e-14 and abs(bulk + C / t2 - a2) < 1e-14
assert abs(bulk - 0.004) < 1e-12

# Spin pumping: g_eff that would account for C. The run already contains the
# damping C/t, so it checks only this conversion, not the pumping law itself
g_eff = 4 * np.pi * Ms * C * nm / (g_factor * mu_B)
alpha_int = C / t1
B_test = 0.3
gam_ns = gamma * 1e-9                        # rad/(ns T)


def moment_rhs(time, state):
    m = state[:3]
    prec = np.cross(m, [0.0, 0.0, B_test])
    mdot = -gam_ns * (prec + alpha_int * np.cross(m, prec)) / (1 + alpha_int**2)
    pumped = np.cross(m, mdot)[2]
    heat = alpha_int / gam_ns * (mdot @ mdot)
    return np.array([*mdot, pumped, heat])


start = np.array([np.sin(1.0), 0.0, np.cos(1.0), 0.0, 0.0])
run = solve_ivp(moment_rhs, (0, 3.0), start, method="DOP853",
                rtol=1e-9, atol=1e-11)
gain_mz = run.y[2, -1] - start[2]
emitted = sc.hbar * g_eff / (4 * np.pi) * run.y[3, -1]
lost = Ms * t1 * nm / gamma * gain_mz
assert gain_mz > 0.1
assert abs(emitted / lost - 1) < 1e-5
assert abs(run.y[4, -1] / (B_test * gain_mz) - 1) < 1e-5


# Sliced film with extra damping only in the last slice
def film_damping(t_nm, exchange, slices=100):
    dz = t_nm * nm / slices
    lap = (np.diag(-2 * np.ones(slices)) + np.diag(np.ones(slices - 1), 1)
           + np.diag(np.ones(slices - 1), -1))
    lap[0, 0] = lap[-1, -1] = -1
    local = np.full(slices, bulk)
    local[-1] += C * nm / dz
    stiff = omega * np.eye(slices) - gamma * 2 * exchange / Ms * lap / dz**2
    val, vec = np.linalg.eig(stiff / (1 - 1j * local)[:, None])
    overlap = abs(vec.sum(axis=0))**2 / (abs(vec)**2).sum(axis=0)
    mode = val[np.argmax(overlap)]
    return mode.imag / mode.real


film1, film2 = film_damping(t1, A_ex), film_damping(t2, A_ex)
assert abs(film1 / a1 - 1) < 1e-3 and abs(film2 / a2 - 1) < 1e-3
film_soft = film_damping(t2, A_ex * 1e-4)
assert film_soft < 0.9 * a2                  # law fails without stiff exchange
rigidity = C * nm * omega * t2 * nm / (gamma * 2 * A_ex / Ms)
assert rigidity < 0.01


# Linewidth: half-maximum points of the numerical susceptibility
def absorption(B, alpha, B_eff_mag):
    M = np.array([[1j * omega, 1j * omega * alpha + gamma * (B + B_eff_mag)],
                  [-1j * omega * alpha - gamma * B, 1j * omega]])
    return abs(np.linalg.solve(M, np.array([0, -gamma], complex))[0].imag)


def full_width(alpha, B_eff_mag):
    B_res = -B_eff_mag / 2 + np.hypot(B_eff_mag / 2, omega / gamma)
    guess = alpha * omega / gamma
    top = minimize_scalar(lambda B: -absorption(B, alpha, B_eff_mag),
                          bounds=(B_res - guess, B_res + guess),
                          method="bounded", options={"xatol": 1e-10})

    def half(B):
        return absorption(B, alpha, B_eff_mag) + top.fun / 2
    return (brentq(half, top.x, top.x + 4 * guess)
            - brentq(half, top.x - 4 * guess, top.x))


def width_formula(alpha):
    return 2 * alpha * omega / gamma


for alpha in (a1, a2, bulk):
    for B_mag in (mu0 * Ms, 0.5 * mu0 * Ms):
        assert abs(full_width(alpha, B_mag) / width_formula(alpha) - 1) < 2e-3
offset = 1e-3                                # T, inhomogeneous width
alpha_offset = gamma * offset / (2 * omega)
apparent = (full_width(a2, mu0 * Ms) + offset) * gamma / (2 * omega)
assert abs(apparent - a2 - alpha_offset) < 2e-5

# Uncertainty: formula against random sampling, rounding against corners
sigma = 2e-4
sig_bulk = sigma * np.hypot(t1, t2) / (t2 - t1)
sig_C = np.sqrt(2) * sigma * t1 * t2 / (t2 - t1)
rng = np.random.default_rng(1)
noisy = np.array([[a1], [a2]]) + sigma * rng.standard_normal((2, 40000))
fits = np.linalg.solve(np.array([[1, 1 / t1], [1, 1 / t2]]), noisy)
assert abs(fits[0].std() / sig_bulk - 1) < 0.03
assert abs(fits[1].std() / sig_C - 1) < 0.03
rnd = 5e-4
corners = [solve_two(t1, a1 + i * rnd, t2, a2 + j * rnd)[0]
           for i in (-1, 1) for j in (-1, 1)]
half_range = rnd * (t1 + t2) / (t2 - t1)
assert abs(max(corners) - bulk - half_range) < 1e-12
assert abs(bulk - min(corners) - half_range) < 1e-12

# Departures from the law
dead = 0.5                                   # nm
bulk_dead = solve_two(t1 - dead, a1, t2 - dead, a2)[0]
assert abs(bulk_dead - bulk - dead * (a1 - a2) / (t2 - t1)) < 1e-12
bulk_sq, K_sq = solve_two(t1, a1, t2, a2, power=2)
assert abs(bulk_sq - bulk - K_sq / (t1 * t2)) < 1e-12
ms_ratio = 0.9                               # thin-film Ms over thick-film Ms
bulk_ms = solve_two(ms_ratio * t1, a1, t2, a2)[0]

# Eddy currents: Joule heat of the induced field against the formula
sigma_el = 1 / resistivity
eddy = gamma * sigma_el * mu0**2 * Ms * (t2 * nm)**2 / 12
z = (np.arange(2000) + 0.5) / 2000 * t2 * nm
rate = 1e9                                   # in-plane dm/dtime, 1/s
E_field = np.cumsum(np.full(z.size, mu0 * Ms * rate)) * (z[1] - z[0])
E_field -= E_field.mean()                    # no net current
joule = sigma_el * np.mean(E_field**2)
assert abs(joule / (Ms / gamma * rate**2) / eddy - 1) < 1e-3

# Radiation into the waveguide: flux from line currents, power in two loads
radiative = gamma * mu0**2 * Ms * t2 * nm * strip_l / (8 * Z0 * strip_w)
height = 1e-3                                # film height over strip width
nodes, weights = np.polynomial.legendre.leggauss(40)


def field_per_current(x):                    # lengths in strip widths
    def line(s):
        return height / ((x - s)**2 + height**2) / (2 * np.pi)
    return quad(line, -0.5, x, limit=200)[0] + quad(line, x, 0.5, limit=200)[0]


mean_field = sum(w / 2 * field_per_current(x / 2)
                 for x, w in zip(nodes, weights)) / strip_w
volume = strip_w * strip_l * t2 * nm
emf = mu0 * Ms * rate * mean_field * volume
load_power = 2 * (emf / (2 * Z0))**2 * Z0
rad_numeric = load_power / (Ms / gamma * rate**2 * volume)
assert abs(rad_numeric / radiative - 1) < 0.02   # finite film height
bulk_rad = solve_two(t1, a1 - radiative * t1 / t2, t2, a2 - radiative)[0]
assert abs(bulk - bulk_rad - radiative * (t1 + t2) / t2) < 1e-12

print(f"thicknesses: {t1:.1f} and {t2:.1f} nm")
print(f"damping data: {a1:.3f} and {a2:.3f}")
print(f"thickness times damping: {t1*a1:.3f} and {t2*a2:.3f} nm")
print(f"bulk damping alpha0: {bulk:.4f}")
print(f"interface coefficient C: {C:.4f} nm")
print(f"interface part C/t: {C/t1:.4f} and {C/t2:.4f}")
print(f"Ms: {Ms:.2e} A/m; g factor: {g_factor:.2f}")
print(f"gamma/(2 pi): {gamma/(2*np.pi)*1e-9:.2f} GHz/T")
print(f"g_eff: {g_eff*1e-18:.2f} nm^-2 = {g_eff:.2e} m^-2")
print(f"pumping run, emitted/lost spin: {emitted/lost:.6f}")
print(f"exchange stiffness A: {A_ex*1e12:.1f} pJ/m")
print(f"C omega t/(gamma D) at {t2:.0f} nm: {rigidity:.2e}")
print(f"sliced-film damping: {film1:.6f} and {film2:.6f}")
print(f"sliced {t2:.0f} nm film, A cut by 1e4: {film_soft:.5f}")
print(f"frequency: {freq*1e-9:.1f} GHz")
for name, alpha in (("2 nm", a1), ("6 nm", a2), ("bulk", bulk)):
    print(f"full linewidth, {name}: formula {width_formula(alpha)*1e3:.3f} mT,"
          f" numerical {full_width(alpha, mu0*Ms)*1e3:.3f} mT")
print(f"ignored width offset: {offset*1e3:.1f} mT")
print(f"  added apparent damping, if the spread is Lorentzian: {alpha_offset:.5f}")
print(f"assumed error of each damping: {sigma:.4f}")
print(f"  error of alpha0: {sig_bulk:.5f}; sampled {fits[0].std():.5f}")
print(f"  error of C: {sig_C:.5f} nm; sampled {fits[1].std():.5f} nm")
print(f"rounding +-{rnd:.4f}: alpha0 {min(corners):.4f} to {max(corners):.4f}")
print(f"dead layer {dead:.1f} nm: alpha0 {bulk_dead:.4f}")
print(f"pure 1/t^2 law: alpha0 {bulk_sq:.4f}, K {K_sq:.4f} nm^2")
for t in (1.0, 12.0):
    print(f"damping at {t:.0f} nm: 1/t law {bulk+C/t:.5f},"
          f" 1/t^2 law {bulk_sq+K_sq/t**2:.5f}")
print(f"thin-film Ms times {ms_ratio:.1f}: alpha0 {bulk_ms:.5f}")
print(f"resistivity: {resistivity*1e8:.0f} uOhm cm")
print(f"eddy damping at {t2:.0f} nm, at most, if the film carries no net current: {eddy:.2e}")
print(f"waveguide: {Z0:.0f} Ohm, {strip_w*1e6:.0f} um wide,"
      f" {strip_l*1e3:.0f} mm long")
print(f"radiative damping at {t2:.0f} nm, at most, for evenly spread strip current: {radiative:.2e}")
print(f"  alpha0 if a radiative term of this full size is removed: {bulk_rad:.5f}")
print("done: every assertion held")
```

It prints:

```
thicknesses: 2.0 and 6.0 nm
damping data: 0.010 and 0.006
thickness times damping: 0.020 and 0.036 nm
bulk damping alpha0: 0.0040
interface coefficient C: 0.0120 nm
interface part C/t: 0.0060 and 0.0020
Ms: 1.00e+06 A/m; g factor: 2.10
gamma/(2 pi): 29.39 GHz/T
g_eff: 7.74 nm^-2 = 7.74e+18 m^-2
pumping run, emitted/lost spin: 1.000000
exchange stiffness A: 15.0 pJ/m
C omega t/(gamma D) at 6 nm: 8.17e-04
sliced-film damping: 0.010000 and 0.006000
sliced 6 nm film, A cut by 1e4: 0.00415
frequency: 10.0 GHz
full linewidth, 2 nm: formula 6.805 mT, numerical 6.805 mT
full linewidth, 6 nm: formula 4.083 mT, numerical 4.083 mT
full linewidth, bulk: formula 2.722 mT, numerical 2.722 mT
ignored width offset: 1.0 mT
  added apparent damping, if the spread is Lorentzian: 0.00147
assumed error of each damping: 0.0002
  error of alpha0: 0.00032; sampled 0.00032
  error of C: 0.00085 nm; sampled 0.00085 nm
rounding +-0.0005: alpha0 0.0030 to 0.0050
dead layer 0.5 nm: alpha0 0.0045
pure 1/t^2 law: alpha0 0.0055, K 0.0180 nm^2
damping at 1 nm: 1/t law 0.01600, 1/t^2 law 0.02350
damping at 12 nm: 1/t law 0.00500, 1/t^2 law 0.00562
thin-film Ms times 0.9: alpha0 0.00429
resistivity: 150 uOhm cm
eddy damping at 6 nm, at most, if the film carries no net current: 5.83e-07
waveguide: 50 Ohm, 100 um wide, 5 mm long
radiative damping at 6 nm, at most, for evenly spread strip current: 2.19e-04
  alpha0 if a radiative term of this full size is removed: 0.00371
done: every assertion held
```
